Vacuum-Level Step and Spurious Field of a Dipolar Adsorbate Layer

**Problem**

A slab of GaN with two nonpolar m-plane faces is modelled in a cell that repeats periodically along the surface normal. The upper face carries one adsorbed precursor fragment per square nanometre; the lower face is bare. Each fragment has a dipole with normal component p = 1 D, positive end outward. This is its actual dipole at this coverage with no external field.

The cell height is L = 5 nm and the slab thickness d = 2 nm. The slab responds as a linear dielectric of relative permittivity ε. Rough values for GaN are 5 with the ions fixed and 10 with the ions relaxed.

(a) Find the potential step between the two vacuum regions of an isolated slab, and the change of the covered face's work function.

(b) Find the spurious field in the periodic cell when no dipole correction is applied.

(c) What work functions would be read from the potential at mid-vacuum?

(d) Compare a dipole correction added after the calculation with a self-consistent one.

(e) Find the energy error per cell, and the cell height that would bring the spurious field down to 0.1 MV/cm.

(f) The fragment has polarizability volume α = 0.003 nm³. Estimate how its neighbours and the spurious field change its dipole.

**Solution**

**(a) The step**

Let z point outward from the covered face, with the slab at 0 < z < d and the adsorbate layer just above z = d. Let φ(z) and ρ(z) be the potential and the total charge density averaged over the face. Poisson's equation is

φ″(z) = −ρ(z)/ε0.

The isolated system is neutral and no external field acts, so φ′ = 0 in both vacuum regions. Multiply by z and integrate across the system. Integration by parts gives, for the left side,

∫ z φ″ dz = [z φ′] − ∫ φ′ dz = −ΔV,

where ΔV = φ(above) − φ(below) and the bracket vanishes. The right side is −(1/ε0)∫ zρ dz, and ∫ zρ dz is the normal dipole per unit area. The averaged field outside the adsorbate layer is zero, so in this model the slab has no averaged polarization, and the dipole per area is p/A. Therefore

ΔV = p/(ε0 A).

With 1 D = 3.33564 × 10⁻³⁰ C m and A = 10⁻¹⁸ m²,

ΔV = 3.33564 × 10⁻³⁰ / (8.854 × 10⁻¹² × 10⁻¹⁸) V = 0.377 V.

The potential is higher outside the covered face. An electron has potential energy −eφ, so its vacuum level there is lower, and the work function of the covered face falls by 0.377 eV. With the negative end outward it would rise by the same amount.

The lateral components of the dipoles drop out of ∫ zρ dz. A 1 D dipole tilted by 20° from the normal therefore gives 0.377 V × cos 20° = 0.354 V.

The averaged potential is a usable vacuum level where the lateral ripple is small. For point dipoles on a square lattice of spacing a, each lateral Fourier component with wavevector G has the same potential jump ΔV across the layer, and above the layer it decays as

φ_G(z) = (ΔV/2) exp(−Gz),

with z now measured from the layer. The four shortest nonzero wavevectors have G = 2π/a and add in phase above an adsorbate. Relative to the mean potential ΔV/2, the ripple is thus about 4 exp(−2πz/a), or 0.75% at z = a = 1 nm. A direct sum over the dipoles, extrapolated to an infinite layer, gives 0.80%, or 1.5 mV; the next wavevectors, longer by √2, supply most of the difference. Image charges in the slab are left out of this estimate.

**(b) The spurious field**

A periodic potential must return to its starting value after one cell height, so it cannot keep a step. A field has to cancel it. Let E_v be the averaged field in the vacuum and E_s that in the slab, both positive along +z. There is no free charge on the slab faces, so the displacement is continuous:

E_s = E_v/ε.

The adsorbate layer is neutral, so the field is E_v on both sides of it. Inside the layer its own field is added to E_v, and that own field produces the potential rise ΔV. Going once round the cell along +z,

−E_s d − E_v (L − d) + ΔV = 0.

Inserting E_s = E_v/ε and solving for E_v,

E_v = ΔV/(L − d + d/ε).

The sign is positive: the spurious field points along the dipole. The step alone does not determine it; the cell height and the slab response are needed too. With the ions fixed, the effective height is 5 − 2 + 2/5 = 3.4 nm, and

E_v = 0.3767 V / 3.4 nm = 0.111 V/nm = 1.11 MV/cm.

At the same L and d, the other responses give:

- rigid slab, ε = 1: 0.75 MV/cm;
- ions relaxed, ε = 10: 1.18 MV/cm;
- metal limit, ε → ∞: 1.26 MV/cm.

A more polarizable slab makes the vacuum field larger, because less of the compensating drop can fall inside the slab. For ε = 5 the field in the slab is 0.22 MV/cm. The drops are 0.332 V in the vacuum and 0.044 V in the slab, which together make up the step.

The remaining parts use ε = 5 unless another value is named.

**(c) Work functions read at mid-vacuum**

Take the slab centre as reference and go downward through the bare face to the middle of the vacuum. This path runs against the field, so the potential rises by

E_s d/2 + E_v (L − d)/2 = ΔV/2 = 0.188 V,

where the loop equation of part (b) was used. Without the spurious field, and leaving out the surface potential common to both faces, the true levels relative to the slab centre are 0 on the bare side and ΔV on the covered side. The mid-vacuum value is their mean.

If this one value serves for both faces, the bare face's work function comes out too small by 0.188 eV and the covered face's too large by 0.188 eV. Their difference, the quantity sought in part (a), is lost. These errors refer to the slab centre; a reference at either slab face shifts both readings by half the slab drop, 0.022 eV.

**(d) Two ways to correct**

The field E_s polarizes the slab, with moment ε0(ε − 1)E_s A d per cell. With E_s = E_v/ε, the total cell dipole is

m = p + ε0 A E_v d(1 − 1/ε).

From part (b), p = ε0 A ΔV = ε0 A E_v (L − d + d/ε). Adding the two terms, the parts containing d cancel:

m = ε0 A E_v L.

Hence m/p = L/(L − d + d/ε) = 5/3.4, and m = 1.47 D. The extra 0.47 D is slab polarization caused by the spurious field.

Suppose the charge density is now frozen and a uniform field −E_v is added, with a compensating potential jump placed in the vacuum. The vacuum potential becomes flat, but the step is that of the whole frozen dipole:

m/(ε0 A) = E_v L = 0.554 V.

This is 47% above the correct step. A flat vacuum potential is therefore not enough to show that the step is right.

In a self-consistent correction the density responds to the correcting potential. Represent the correction by a layer of dipole −c per cell in the vacuum. The loop equation then contains (p − c)/(ε0 A) in place of ΔV, so

E_v = (p − c)/[ε0 A (L − d + d/ε)].

Inserting this in the first expression for m gives

m = p + κ(p − c), with κ = d(1 − 1/ε)/(L − d + d/ε).

The correction is consistent when c = m. Then (m − p)(1 + κ) = 0, and since κ is not negative, m = p. The vacuum field vanishes, the slab is unpolarized, and the step returns to 0.377 V.

If c is simply replaced by the latest m, the error m − p is multiplied by −κ at each update. Here κ = 1.6/3.4 = 0.47 and the updates converge. In the metal limit κ = d/(L − d), so plain updating fails when the slab fills more than half the cell; a small enough fraction f of each change then restores convergence. Replacing c by c + f(m − c), with m − p = −κ(c − p), multiplies the error c − p by 1 − f(1 + κ), so the updates converge for 0 < f < 2/(1 + κ).

**(e) Energy and cell height**

For a fixed adsorbate charge density in a linear medium, the energy is half the integral of that charge times the potential. Compared with the corrected cell, the uncorrected one has the extra potential −E_v z, up to a constant, across the adsorbate. The constant drops out because the adsorbate is neutral, leaving

ΔW = (A/2) ∫ ρ_ads (−E_v z) dz = −pE_v/2.

With p = 0.020819 e nm,

ΔW = −0.5 × 0.020819 × 0.1108 eV = −1.15 meV per cell.

A total energy can thus look converged with cell height while each work function is still wrong by 0.19 eV.

Solving the field formula for the height gives

L = ΔV/E_v + d(1 − 1/ε).

For 0.1 MV/cm = 0.01 V/nm this is 37.67 + 1.6 = 39.3 nm, almost eight times the original cell. The field falls only as 1/L for tall cells, so added vacuum is a poor substitute for the correction.

**(f) Neighbours and induced dipole**

In its own plane, a normal dipole p produces the field −p/(4πε0 r³) at distance r. On a square lattice of spacing 1 nm, the sum of 1/r³ over all neighbours is 9.034 nm⁻³. The neighbours' field at an adsorbate is then −2.71 MV/cm, opposite to the dipole.

Let p₀ be the dipole of a lone adsorbate with the same geometry and bonding. A field E induces the moment 4πε0αE, so

p = p₀ − 9.034 nm⁻³ × αp,

p₀ = p(1 + 9.034 × 0.003) = 1.027 D.

Using the lone dipole in part (a) would overestimate the step by 2.7%. Image charges in the slab are omitted here. For point dipoles above a surface with ε = 5, they would raise this figure to about 4% at a height of 0.2 nm and about 9% at 0.1 nm, where each fragment's own image strongly enhances its response to the neighbours.

For another coverage n = 1/A on a square lattice, the neighbour sum scales as n^(3/2), and the step becomes

ΔV = n p₀/{ε0[1 + 9.034 α n^(3/2)]}.

It is proportional to n at low coverage, then grows more slowly as the adsorbates depolarize one another. For α = 0.003 nm³ the expression peaks near 18 adsorbates per nm², a spacing of 0.24 nm, and then falls. That peak should not be trusted, because the expression fails when adsorbates are close enough for their charge densities to overlap or their bonding to change.

The spurious field acts the other way. With images omitted, it induces 4πε0αE_v = 0.011 D along the dipole, an error of 1.1% in p. Images at ε = 5 leave this near 1.1% for a point dipole at a height of 0.2 nm and raise it to about 2% at 0.1 nm. The self-consistent correction removes this error too.

**The model beside a real GaN surface**

With rough lattice constants of 0.32 and 0.52 nm, a 3 × 2 m-plane supercell has an area of 0.998 nm², so the coverage is one fragment per six surface cells. This cell is 0.96 × 1.04 nm rather than square, which raises the neighbour sum from 9.034 to 9.08 nm⁻³ and leaves p₀ at 1.027 D. The slab field is well below a rough GaN breakdown field of 3 MV/cm. The slab drop of 0.044 V is far below the band gap of roughly 3.4 eV, so it does not bring the valence and conduction bands into overlap. The vacuum drop of 0.332 V is far below the electron affinity of roughly 3 eV, so electrons do not spill into the vacuum. The orientation energy pE_v is 2.3 meV, against a thermal energy of 25.9 meV at 300 K, so the spurious field would barely align freely turning fragments.

The spurious field belongs to the periodic calculation; a real wafer has no such field. The step is physical, but a real fragment need not keep a 1 D normal dipole. A 20° tilt lowers the step by 6%, and charge transfer on bonding changes it in proportion to p. In a doped wafer, adsorption can also change the band bending beneath the surface. That contribution to the measured work-function change can have either sign and is not included in the 0.377 eV found here.
